# Peak self-heating of a pulsed transistor with one thermal pole: a program that tests the result

```python
"""Periodic self-heating of a device with one thermal pole.

Result under test: with Z(t) = R*(1 - exp(-t/tau)) and power P on for tau/2
in every period tau, the settled peak rise is P*R/(1 + exp(-1/2)).
R: thermal resistance, tau: time constant, P: power during the pulse.
Rises called 'reduced' are in units of P*R, reduced times in units of tau.
The example is a GaAs RF transistor with rough typical parameters; the
program also sizes the effects that a single pole leaves out.
"""
import numpy as np
from scipy.integrate import solve_ivp
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve


def run_pulses(slope, start, on, off, count, **options):
    """Integrate slope(t, state, drive) through pulses from a given start."""
    state = np.array(start, float)
    peaks, troughs = [], []
    for _ in range(count):
        for drive, span, record in ((1.0, on, peaks), (0.0, off, troughs)):
            answer = solve_ivp(slope, (0, span), state, args=(drive,), **options)
            assert answer.success
            state = answer.y[:, -1]
            record.append(state.copy())
    return np.array(peaks), np.array(troughs)


def peak_ratio(on, period):
    """Derived settled peak, reduced units."""
    return (1 - np.exp(-on)) / (1 - np.exp(-period))


def summed_rise(t, on, period, pulses=2000):
    """Sum of the step responses of all earlier pulses, reduced units."""
    def step(time):
        return np.where(time > 0, 1 - np.exp(-np.maximum(time, 0)), 0)
    age = np.asarray(t)[:, None] + period * np.arange(pulses)
    return np.sum(step(age) - step(age - on), axis=1)


# ---- single pole: direct integration and superposition
ratio = 1 / (1 + np.exp(-0.5))
tight = dict(method="DOP853", rtol=1e-11, atol=1e-13)
peaks, troughs = run_pulses(
    lambda t, y, drive: [drive - y[0], y[0]], [0, 0], 0.5, 0.5, 25, **tight)
numbers = np.arange(1, 26)
assert abs(peaks[-1, 0] - ratio) < 1e-8
assert abs(troughs[-1, 0] - ratio * np.exp(-0.5)) < 1e-8
assert np.allclose(peaks[:, 0], ratio * (1 - np.exp(-numbers)), atol=1e-8)
mean_rise = troughs[-1, 1] - troughs[-2, 1]
assert abs(mean_rise - 0.5) < 1e-8
assert abs(peaks[-1, 0] + troughs[-1, 0] - 1) < 1e-8
pulses_to_1pc = int(numbers[peaks[:, 0] > 0.99 * ratio][0])
times = np.linspace(0, 1, 1001)
assert abs(times[np.argmax(summed_rise(times, 0.5, 1.0))] - 0.5) < 1e-9
for on, period in ((0.5, 1.0), (0.6, 3.0), (0.02, 0.1), (0.05, 0.1), (5.0, 10.0)):
    assert abs(summed_rise([on], on, period)[0] - peak_ratio(on, period)) < 1e-9

# ---- example inputs, SI units
fingers, finger_length, pitch, hot_width = 50, 0.4e-3, 20e-6, 0.5e-6
line_power = 500.0                 # W per metre of finger
thickness, base = 100e-6, 350.0
k_300, exponent, heat_capacity = 45.0, 1.2, 1.8e6
k_base = k_300 * (base / 300.0) ** (-exponent)
area = fingers * pitch * finger_length
power = line_power * fingers * finger_length
flux = power / area
resistance = thickness / (k_base * area)
diffusivity = k_base / heat_capacity
tau = 4 * thickness**2 / (np.pi**2 * diffusivity)
continuous = power * resistance


# ---- heat flow through the slab, with or without temperature-dependent k
def slab_surface(cells, power_law, on, off, count):
    """Surface rise in K at the end of the last pulse."""
    h = thickness / cells

    def conductivity(rise):
        return k_base * ((base + rise) / base) ** (-power_law)

    def slope(t, rise, drive):
        flow = np.empty(cells + 1)
        flow[0] = drive * flux
        middle = 0.5 * (rise[1:] + rise[:-1])
        flow[1:-1] = conductivity(middle) * (rise[:-1] - rise[1:]) / h
        flow[-1] = conductivity(rise[-1] / 2) * rise[-1] / (h / 2)
        return (flow[:-1] - flow[1:]) / (h * heat_capacity)

    top, _ = run_pulses(slope, np.zeros(cells), on, off, count, method="LSODA",
                        rtol=1e-7, atol=1e-7, lband=1, uband=1)
    return top[-1, 0] + flux * h / 2 / conductivity(top[-1, 0])


odd = np.arange(1, 20, 2)
slab_ratio = 1 - np.sum(8 / (np.pi * odd)**2 / (1 + np.exp(odd**2 / 2)))
slab_peak = slab_surface(80, 0.0, tau / 2, tau / 2, 12)
assert abs(slab_peak / continuous - slab_ratio) < 1e-3
variable_peak = slab_surface(80, exponent, tau / 2, tau / 2, 12)
grid_shift = variable_peak - slab_surface(40, exponent, tau / 2, tau / 2, 12)
assert abs(grid_shift) < 0.1
variable_cw = base * ((1 + (1 - exponent) * continuous / base)
                      ** (1 / (1 - exponent)) - 1)
assert abs(slab_surface(80, exponent, 20 * tau, tau, 1) / variable_cw - 1) < 1e-3


# ---- heat crowding at fingers and sideways spreading, steady state
def insulated_laplacian(n, h):
    main = -2 * np.ones(n)
    main[0] = main[-1] = -1
    return diags([np.ones(n - 1), main, np.ones(n - 1)], [-1, 0, 1]).tolil() / h**2


def plane_rise(heated, half_width, depth, nx, nz):
    """Surface rise at the centre of a strip; unit flux and conductivity."""
    dx, dz = half_width / nx, depth / nz
    across = insulated_laplacian(nx, dx)
    down = insulated_laplacian(nz, dz).tolil()
    down[nz - 1, nz - 1] = -3 / dz**2
    matrix = kron(down, identity(nx)) + kron(identity(nz), across)
    source = np.zeros(nx * nz)
    source[:nx] = ((np.arange(nx) + 0.5) * dx < heated) / dz
    return spsolve((-matrix).tocsc(), source)[0] + dz / 2


def finger_excess(per_length, k, width, spacing, depth):
    """Rise at finger centre above that of evenly spread heat."""
    n = np.arange(1, 200001)
    a = np.pi * width / spacing
    terms = np.sin(n * a) / (n**2 * a) * np.tanh(2 * np.pi * n * depth / spacing)
    return per_length / (np.pi * k) * np.sum(terms)


def spreading_loss(half_strip, depth):
    """Fractional lowering of the centre rise by sideways heat flow."""
    m = np.arange(1, 200, 2)
    return np.sum(8 / (np.pi * m)**2 * np.exp(-m * np.pi * half_strip / (2 * depth)))


direct_excess = plane_rise(0.125, 0.5, 1.0, 80, 160) - 0.25
assert abs(direct_excess / finger_excess(0.25, 1.0, 0.25, 1.0, 1.0) - 1) < 3e-3
direct_loss = 1 - plane_rise(2.0, 6.0, 1.0, 120, 40)
assert abs(direct_loss - spreading_loss(2.0, 1.0)) < 3e-4
excess = finger_excess(line_power, k_base, hot_width, pitch, thickness)
loss = spreading_loss(finger_length / 2, thickness)
finger_time = pitch**2 / (4 * np.pi**2 * diffusivity)
rates = np.linalg.eigvalsh(-insulated_laplacian(100, pitch / 200).toarray()
                           * diffusivity)
assert abs(rates[1] * finger_time - 1) < 1e-3
assert np.exp(-tau / 2 / finger_time) < 1e-6

# ---- slow package and power that falls with temperature
package_resistance, package_time = 1.5, 50e-3
package_cw = package_resistance * power
package_peak = package_cw * peak_ratio(tau / 2 / package_time, tau / package_time)
combined_cw = continuous + excess + package_cw
combined_peak = slab_ratio * continuous + excess + package_peak
power_drop = 1e-3                  # fractional loss of power per kelvin
b = power_drop * continuous
on_decay = np.exp(-(1 + b) / 2)
feedback_ratio = (1 - on_decay) / (1 - on_decay * np.exp(-0.5))
fed, _ = run_pulses(lambda t, y, drive: drive * (1 - b * y) - y,
                    [0], 0.5, 0.5, 25, **tight)
assert abs(fed[-1, 0] * (1 + b) - feedback_ratio) < 1e-8

# ---- printed numbers
print(f"exp(-1/2) = {np.exp(-0.5):.4f}, exp(-1) = {np.exp(-1):.4f}")
print(f"1-exp(-1/2) = {1-np.exp(-0.5):.4f}, 1-exp(-1) = {1-np.exp(-1):.4f}")
print(f"Peak / continuous rise, formula: {ratio:.5f}")
print(f"Peak / continuous rise, integrated: {peaks[-1,0]:.5f}")
print(f"Minimum / continuous rise: {troughs[-1,0]:.5f}")
print(f"Mean / continuous rise: {mean_rise:.5f}")
print(f"Peak / rise at average power: {peaks[-1,0]/mean_rise:.4f}")
print("First four peaks / continuous rise:", np.round(peaks[:4, 0], 4))
print(f"Pulses until peak is within 1 percent: {pulses_to_1pc}")
print(f"Half duty, period 0.1 tau: ratio {summed_rise([0.05],0.05,0.1)[0]:.4f}")
print(f"Half duty, period 10 tau: ratio {summed_rise([5.0],5.0,10.0)[0]:.4f}")
print("GaAs example, rough inputs:")
print(f"Fingers: {fingers}, length {finger_length*1e3:.1f} mm")
print(f"Finger pitch {pitch*1e6:.0f} um, heated width {hot_width*1e6:.1f} um")
print(f"Power per finger length: {line_power/1e3:.1f} W/mm")
print(f"Substrate thickness {thickness*1e6:.0f} um, base {base:.0f} K")
print(f"Conductivity at 300 K: {k_300/100:.2f} W/(cm K), exponent {exponent}")
print(f"Conductivity at base: {k_base/100:.3f} W/(cm K)")
print(f"Heat capacity: {heat_capacity/1e6:.1f} J/(cm3 K)")
print(f"Active area: {area*1e6:.2f} mm2, pulse power {power:.1f} W")
print(f"Thermal resistance: {resistance:.2f} K/W")
print(f"Time constant and period: {tau*1e6:.1f} us")
print(f"Pulse length: {tau*5e5:.1f} us")
print(f"Single pole, continuous rise: {continuous:.1f} K")
print(f"Single pole, peak rise: {ratio*continuous:.1f} K")
print(f"Single pole, minimum rise: {troughs[-1,0]*continuous:.1f} K")
print(f"Single pole, peak temperature: {base+ratio*continuous:.1f} K")
print("Neglected effects:")
print(f"Slab modes: ratio {slab_ratio:.4f}, peak {slab_ratio*continuous:.1f} K")
print(f"Slab by finite volumes: peak {slab_peak:.1f} K")
print(f"k(T) slab: continuous {variable_cw:.1f} K, peak {variable_peak:.1f} K")
print(f"k(T) slab: ratio {variable_peak/variable_cw:.4f}")
print(f"k(T) peak shift, 40 to 80 cells: {grid_shift:.4f} K")
print(f"Finger crowding: extra rise {excess:.1f} K")
print(f"Finger crowding: time constant {finger_time*1e6:.2f} us")
print(f"Sideways spreading lowers centre rise by {100*loss:.1f} percent")
print(f"Package input: {package_resistance:.1f} K/W, {package_time*1e3:.0f} ms")
print(f"Package: continuous {package_cw:.1f} K, pulsed {package_peak:.2f} K")
print(f"Slab+finger+package: continuous {combined_cw:.1f} K")
print(f"Slab+finger+package: pulsed peak {combined_peak:.1f} K")
print(f"Slab+finger+package: ratio {combined_peak/combined_cw:.3f}")
print(f"Power drop input: {100*power_drop:.1f} percent per K")
print(f"Single pole with power drop: ratio {feedback_ratio:.4f}")
print(f"With power drop: continuous {continuous/(1+b):.1f} K")
print(f"With power drop: peak {fed[-1,0]*continuous:.1f} K")
print("all tests passed")
```

It prints:

```
exp(-1/2) = 0.6065, exp(-1) = 0.3679
1-exp(-1/2) = 0.3935, 1-exp(-1) = 0.6321
Peak / continuous rise, formula: 0.62246
Peak / continuous rise, integrated: 0.62246
Minimum / continuous rise: 0.37754
Mean / continuous rise: 0.50000
Peak / rise at average power: 1.2449
First four peaks / continuous rise: [0.3935 0.5382 0.5915 0.6111]
Pulses until peak is within 1 percent: 5
Half duty, period 0.1 tau: ratio 0.5125
Half duty, period 10 tau: ratio 0.9933
GaAs example, rough inputs:
Fingers: 50, length 0.4 mm
Finger pitch 20 um, heated width 0.5 um
Power per finger length: 0.5 W/mm
Substrate thickness 100 um, base 350 K
Conductivity at 300 K: 0.45 W/(cm K), exponent 1.2
Conductivity at base: 0.374 W/(cm K)
Heat capacity: 1.8 J/(cm3 K)
Active area: 0.40 mm2, pulse power 10.0 W
Thermal resistance: 6.68 K/W
Time constant and period: 195.1 us
Pulse length: 97.5 us
Single pole, continuous rise: 66.8 K
Single pole, peak rise: 41.6 K
Single pole, minimum rise: 25.2 K
Single pole, peak temperature: 391.6 K
Neglected effects:
Slab modes: ratio 0.6930, peak 46.3 K
Slab by finite volumes: peak 46.3 K
k(T) slab: continuous 75.2 K, peak 49.4 K
k(T) slab: ratio 0.6565
k(T) peak shift, 40 to 80 cells: -0.0031 K
Finger crowding: extra rise 15.1 K
Finger crowding: time constant 0.49 us
Sideways spreading lowers centre rise by 3.5 percent
Package input: 1.5 K/W, 50 ms
Package: continuous 15.0 K, pulsed 7.51 K
Slab+finger+package: continuous 96.9 K
Slab+finger+package: pulsed peak 68.9 K
Slab+finger+package: ratio 0.711
Power drop input: 0.1 percent per K
Single pole with power drop: ratio 0.6417
With power drop: continuous 62.7 K
With power drop: peak 40.2 K
all tests passed
```
